# The Kubo formula, its Lehmann form, and a driven two-level system

A quantum system with Hamiltonian $H_0$ is disturbed by a weak external field, and we want the resulting change in the mean value of an observable $A$. The total Hamiltonian is

$$H(t)=H_0+f(t)\,B ,$$

where $A$ and $B$ are Hermitian operators without explicit time dependence, and $f(t)$ is a real function that vanishes in the far past. Before the field acts, the system is in a state $\rho_0$ that commutes with $H_0$, for example a thermal state. While the field acts, the system is isolated: no bath exchanges energy with it. We write $U(t)=e^{-iH_0t/\hbar}$ for the free evolution, $A(t)=U^\dagger(t)AU(t)$ for the freely evolving operator, and $\langle X\rangle=\mathrm{Tr}(\rho_0X)$ for an average over the initial state.

## (a) The first-order density matrix

**Find the change $\delta\rho(t)$ of the density matrix to first order in $f$.**

The density matrix obeys the von Neumann equation $i\hbar\,\dot\rho=[H(t),\rho]$. Insert $\rho=\rho_0+\delta\rho$:

$$i\hbar\,\dot{\delta\rho}=[H_0,\rho_0]+[H_0,\delta\rho]+f(t)[B,\rho_0]+f(t)[B,\delta\rho].$$

The first term on the right vanishes because $\rho_0$ commutes with $H_0$. The last is a product of $f$ and $\delta\rho$, hence of second order, and is dropped. This leaves

$$i\hbar\,\dot{\delta\rho}=[H_0,\delta\rho]+f(t)[B,\rho_0].$$

The first term on the right is free motion. To remove it, set $\delta\rho(t)=U(t)R(t)U^\dagger(t)$. Since $i\hbar\,\dot U=H_0U$ and $i\hbar\,\dot U^\dagger=-U^\dagger H_0$,

$$i\hbar\,\dot{\delta\rho}=[H_0,\delta\rho]+U(t)\,i\hbar\dot R(t)\,U^\dagger(t).$$

Comparing the two expressions gives

$$i\hbar\,\dot R(t)=f(t)\,U^\dagger(t)[B,\rho_0]U(t).$$

The right side is known. We integrate from the far past, where $R=0$, and return to $\delta\rho$. With $U(t)U^\dagger(t')=U(t-t')$ the result is

$$\delta\rho(t)=-\frac{i}{\hbar}\int_{-\infty}^{t}dt'\,f(t')\,U(t-t')\,[B,\rho_0]\,U^\dagger(t-t').$$

At each earlier time $t'$ the field creates a small disturbance proportional to $[B,\rho_0]$, which then evolves freely until $t$. The trace of $\delta\rho$ is zero, because a commutator of finite matrices has no trace, so probability is conserved. If $B$ commutes with $\rho_0$, there is no first-order change at all.

## (b) The response function

**Write the change of $\langle A\rangle$ as $\delta\langle A\rangle(t)=\int_{-\infty}^{\infty}dt'\,\chi_{AB}(t-t')f(t')$ and find $\chi_{AB}$. Where is the stationarity of $\rho_0$ needed?**

Multiply $\delta\rho$ by $A$ and take the trace. Moving $U^\dagger(t-t')$ cyclically to the front turns $A$ into $A(t-t')$:

$$\delta\langle A\rangle(t)=-\frac{i}{\hbar}\int_{-\infty}^{t}dt'\,f(t')\,\mathrm{Tr}\big(A(t-t')[B,\rho_0]\big).$$

For any operator $X$, cyclicity also gives

$$\mathrm{Tr}(X[B,\rho_0])=\mathrm{Tr}(XB\rho_0)-\mathrm{Tr}(X\rho_0B)=\mathrm{Tr}(\rho_0XB)-\mathrm{Tr}(\rho_0BX)=\langle[X,B]\rangle .$$

With $X=A(t-t')$, and with a step function $\theta(t-t')$ to express the upper limit of the integral, we read off the Kubo formula:

$$\chi_{AB}(t)=-\frac{i}{\hbar}\,\theta(t)\,\langle[A(t),B(0)]\rangle .$$

The step function expresses causality: a field at $t'$ has no effect before $t'$. The commutator of two Hermitian operators is anti-Hermitian, so its average is imaginary and $\chi_{AB}(t)$ is real, as a response of a real quantity to a real field must be.

The minus sign belongs to the coupling $+fB$. If the coupling is written $-fB$, as for a dipole in an electric field, $f$ is replaced by $-f$ and the prefactor becomes $+i/\hbar$.

A short pulse $f(t)=\lambda\,\delta(t)$ shows what $\chi_{AB}$ means. It multiplies the state vector by $e^{-i\lambda B/\hbar}$, so that afterwards the mean of $A$ is

$$\langle e^{i\lambda B/\hbar}A(t)e^{-i\lambda B/\hbar}\rangle=\langle A(t)\rangle+\frac{i\lambda}{\hbar}\langle[B,A(t)]\rangle+O(\lambda^2).$$

The first-order term equals $\lambda\chi_{AB}(t)$. The response function is thus the motion of $\langle A\rangle$ after a unit kick through $B$.

Now suppose that $\rho_0$, taken as the state at time zero of the free motion, is not stationary. The undisturbed state at $t'$ is then $U(t')\rho_0U^\dagger(t')$, and this replaces $\rho_0$ in the source term. The same steps give the trace

$$\mathrm{Tr}\big(U(t')\rho_0U^\dagger(t')[A(t-t'),B]\big)=\mathrm{Tr}\big(\rho_0[A(t),B(t')]\big),$$

which in general depends on both times. If $\rho_0$ commutes with $H_0$, then $U(t')\rho_0U^\dagger(t')=\rho_0$ and only the difference $t-t'$ remains. Stationarity thus guarantees, for any $A$ and $B$, a description by a function of one frequency.

## (c) The Lehmann representation

**Let $H_0$ have discrete levels. Express $\chi_{AB}(\omega)=\int_{-\infty}^{\infty}dt\,e^{i\omega t-\eta t}\chi_{AB}(t)$, with $\eta>0$, through energies and matrix elements.**

Since $\rho_0$ and $H_0$ commute, they have common eigenstates $|n\rangle$, with energies $E_n$ and populations $p_n$. Let $A_{nm}=\langle n|A|m\rangle$. Then $A(t)$ has the elements $A_{nm}e^{i(E_n-E_m)t/\hbar}$, and

$$\langle A(t)B\rangle=\sum_{nm}p_nA_{nm}B_{mn}e^{i(E_n-E_m)t/\hbar},$$

$$\langle BA(t)\rangle=\sum_{nm}p_nB_{nm}A_{mn}e^{i(E_m-E_n)t/\hbar}=\sum_{nm}p_mA_{nm}B_{mn}e^{i(E_n-E_m)t/\hbar}.$$

In the last step the names $n$ and $m$ were exchanged. Subtraction gives

$$\langle[A(t),B]\rangle=\sum_{nm}(p_n-p_m)A_{nm}B_{mn}e^{i(E_n-E_m)t/\hbar}.$$

Each term oscillates without decay, so the time integral needs the factor $e^{-\eta t}$ to converge. For one term,

$$-\frac{i}{\hbar}\int_0^\infty dt\,e^{i[\omega+i\eta+(E_n-E_m)/\hbar]t}=-\frac{i}{\hbar}\cdot\frac{i}{\omega+i\eta+(E_n-E_m)/\hbar}=\frac{1}{\hbar\omega+E_n-E_m+i\hbar\eta}.$$

Hence

$$\chi_{AB}(\omega)=\sum_{nm}\frac{(p_n-p_m)\,A_{nm}B_{mn}}{\hbar\omega+E_n-E_m+i\hbar\eta}.$$

For small $\eta$, a term of the sum is large when $\hbar\omega$ is close to its level difference $E_m-E_n$, provided that both operators connect the two levels and their populations differ. If several pairs share the same level difference, their numerators add, and they can cancel. Pairs with equal populations drop out, including the diagonal terms $n=m$. The reason is that the field drives the two transitions $n\to m$ and $m\to n$ with opposite effect on $\langle A\rangle$, and equal populations make them cancel.

## (d) What $\eta$ means

**Find the linear response to $f(t)=f_0e^{\eta t}\cos\omega t$, a field that has grown slowly since the far past.**

Put $\tau=t-t'$ in the response integral:

$$\delta\langle A\rangle(t)=f_0e^{\eta t}\int_0^\infty d\tau\,\chi_{AB}(\tau)\,e^{-\eta\tau}\cos\omega(t-\tau).$$

Because $\chi_{AB}(\tau)$ is real, we may write $\cos\omega(t-\tau)=\mathrm{Re}\,(e^{-i\omega t}e^{i\omega\tau})$ and take the real part outside the integral:

$$\delta\langle A\rangle(t)=f_0e^{\eta t}\,\mathrm{Re}\big[\chi_{AB}(\omega)e^{-i\omega t}\big].$$

This holds at finite $\eta$. The parameter is the growth rate of the field and not a damping constant of the system. Writing the real part out gives $\mathrm{Re}\chi\cos\omega t+\mathrm{Im}\chi\sin\omega t$, so the imaginary part of $\chi$ measures the component of the response a quarter period out of step with the field.

## (e) The two-level system

**Take $H_0=\tfrac{\Delta}{2}\sigma_z$ and $A=B=\sigma_x$, with a thermal initial state. Find $\chi(t)$ and $\chi(\omega)$, and compare the static value with that from the eigenstates in a constant field.**

The lower level $l$ has energy $-\Delta/2$ and the upper level $u$ has $+\Delta/2$. The population difference is

$$P=p_l-p_u=\frac{e^{\Delta/2k_BT}-e^{-\Delta/2k_BT}}{e^{\Delta/2k_BT}+e^{-\Delta/2k_BT}}=\tanh\frac{\Delta}{2k_BT}.$$

The nonzero elements of $\sigma_x$ are $(\sigma_x)_{lu}=(\sigma_x)_{ul}=1$. With $\omega_0=\Delta/\hbar$, the sum for the commutator has two terms:

$$\langle[\sigma_x(t),\sigma_x]\rangle=Pe^{-i\omega_0t}-Pe^{i\omega_0t}=-2iP\sin\omega_0t .$$

Multiplication by $-i/\hbar$ gives

$$\chi(t)=-\frac{2P}{\hbar}\,\theta(t)\sin\omega_0t .$$

The Lehmann sum has the same two terms. With $z=\hbar\omega+i\hbar\eta$,

$$\chi(\omega)=\frac{P}{z-\Delta}-\frac{P}{z+\Delta}=\frac{2P\Delta}{z^2-\Delta^2}.$$

At $\omega=0$ and $\eta\to0$ this is $-2P/\Delta$. For comparison, the Hamiltonian $\tfrac{\Delta}{2}\sigma_z+f\sigma_x$ with constant $f$ has the energies $\mp\tfrac12\sqrt{\Delta^2+4f^2}$. The mean of $\sigma_x$ in each eigenstate is the derivative of its energy with respect to $f$ (the Hellmann–Feynman theorem), which is $\mp2f/\sqrt{\Delta^2+4f^2}$. If the field is applied slowly, the populations stay at $p_l$ and $p_u$, and

$$\langle\sigma_x\rangle=-\frac{2Pf}{\sqrt{\Delta^2+4f^2}}\approx-\frac{2P}{\Delta}f .$$

The two static values agree. The sign is negative because the lower, more populated level reduces its energy by making $f\langle\sigma_x\rangle$ negative.

For numbers, choose the model parameters $\Delta=0.10$ eV and $T=600$ K. Then $k_BT=0.0517$ eV and $P=\tanh(0.967)=0.747$. The static response is $-2(0.7474)/(0.10\ \mathrm{eV})=-14.9\ \mathrm{eV}^{-1}$. For $\hbar\omega=0.08$ eV and $\hbar\eta=0.005$ eV,

$$\chi(\omega)=\frac{2(0.7474)(0.10)}{(0.08+0.005i)^2-0.10^2}\ \mathrm{eV}^{-1}=(-39.3-8.7i)\ \mathrm{eV}^{-1}.$$

The real part is larger in size than the static value because $\hbar\omega$ lies nearer to the resonance while still $4\hbar\eta$ below it. Closer than about $\hbar\eta$ the real part shrinks again: at $\hbar\omega=\Delta$ the term $P/(z-\Delta)$ is purely imaginary, and the other term leaves $\mathrm{Re}\chi\approx-P/2\Delta=-3.7\ \mathrm{eV}^{-1}$. The imaginary part comes from the growth of the field, since this model has no damping. By part (d), a field with $f_0=10^{-4}$ eV should produce $\langle\sigma_x\rangle=f_0\,\mathrm{Re}\chi=-3.93\times10^{-3}$ at $t=0$. Numerical integration of the full von Neumann equation by a high-order Runge–Kutta method, started at $t=-14/\eta$, gives the same value to about one part in $10^5$.

## (f) A drive switched on suddenly

**The field is $f_0\cos\omega t$ for $t>0$ and zero before, with $\omega\neq\omega_0$. Find the linear response and the order in $f_0$ of the first neglected term.**

The response integral is

$$\delta\langle\sigma_x\rangle(t)=-\frac{2Pf_0}{\hbar}\int_0^tdt'\,\sin[\omega_0(t-t')]\cos\omega t' .$$

Use $\sin a\cos b=\tfrac12[\sin(a+b)+\sin(a-b)]$. The integrand becomes half the sum of $\sin(\omega_0t-kt')$ for $k=\omega_0-\omega$ and $k=\omega_0+\omega$. For either value,

$$\int_0^tdt'\sin(\omega_0t-kt')=\frac{\cos(\omega_0t-kt)-\cos\omega_0t}{k}=\frac{\cos\omega t-\cos\omega_0t}{k},$$

because $\omega_0t-kt=\pm\omega t$. Since $\tfrac12\big(\tfrac1{\omega_0-\omega}+\tfrac1{\omega_0+\omega}\big)=\omega_0/(\omega_0^2-\omega^2)$,

$$\delta\langle\sigma_x\rangle(t)=-\frac{2Pf_0}{\hbar}\,\frac{\omega_0(\cos\omega t-\cos\omega_0t)}{\omega_0^2-\omega^2}.$$

The first cosine is the forced motion at the frequency of the field. The second is free motion started by the sudden switching, and without damping it persists.

The next order follows from a symmetry. Conjugation with $\sigma_z$ leaves $H_0$ and $\rho_0$ unchanged and reverses $\sigma_x$. It therefore turns the problem with $f$ into the problem with $-f$, and $\langle\sigma_x\rangle$ must be odd in $f_0$. The second-order term is absent, and the first neglected term is of order $f_0^3$.

Take $f_0=0.001$ eV and $\hbar\omega=0.08$ eV. The prefactor is

$$\frac{2Pf_0\Delta}{\Delta^2-(\hbar\omega)^2}=\frac{2(0.7474)(0.001)(0.10)}{0.0100-0.0064}=0.0415 .$$

The frequencies are $\omega_0=0.1519$ and $\omega=0.1215$ rad/fs. At $t=60$ fs the cosines are $\cos\omega t=0.532$ and $\cos\omega_0t=-0.953$, so the response is about $-0.0415\times1.485\approx-0.062$. The table compares the linear formula with numerical integration of the full von Neumann equation.

| $t$ (fs) | full | linear |
|---|---|---|
| 10 | −0.01231 | −0.01231 |
| 60 | −0.06157 | −0.06166 |
| 100 | −0.07404 | −0.07418 |

At 100 fs the linear value is too large in size by 0.2% of the full one. The largest difference found in the first 200 fs is $3.97\times10^{-4}$. With $f_0$ halved it is $4.98\times10^{-5}$, smaller by a factor of 7.98, close to the factor $2^3=8$ of a cubic term.

This accuracy need not last for arbitrarily long times. For a constant field, part (e) shows that the free oscillation frequency is $\sqrt{\Delta^2+4f^2}/\hbar$, whereas the linear formula keeps $\Delta/\hbar$. The two oscillations slowly drift out of phase, however weak the field.

## (g) Resonance and the limit of linear response

**Let $\omega\to\omega_0$ in the result of (f). When does the linear formula fail, and what replaces it for $f_0\ll\Delta$?**

Write $\cos\omega t-\cos\omega_0t=2\sin\tfrac{(\omega_0+\omega)t}{2}\sin\tfrac{(\omega_0-\omega)t}{2}$. As $\omega\to\omega_0$, the second sine divided by $\omega_0-\omega$ tends to $t/2$, and

$$\frac{\omega_0(\cos\omega t-\cos\omega_0t)}{\omega_0^2-\omega^2}\to\frac{2\omega_0\sin\omega_0t}{2\omega_0}\cdot\frac t2=\frac t2\sin\omega_0t .$$

The linear response is therefore

$$\delta\langle\sigma_x\rangle(t)=-P\,\frac{f_0t}{\hbar}\,\sin\omega_0t .$$

Its amplitude grows without bound. The true value cannot exceed $P$ in size: the evolution is unitary, so $\rho$ keeps its eigenvalues $p_l$ and $p_u$, and the mean of $\sigma_x$, whose eigenvalues are $\pm1$, lies between $-P$ and $P$. Linear response must fail once $f_0t/\hbar$ approaches 1, even if $f_0$ is far smaller than $\Delta$.

To go further, pass to the rotating frame, $\rho=W\rho_rW^\dagger$ with $W=e^{-i\omega_0t\sigma_z/2}$. This removes $H_0$. Because $\sigma_x$ and $\sigma_z$ anticommute and $\sigma_x\sigma_z=-i\sigma_y$,

$$W^\dagger\sigma_xW=\sigma_xe^{-i\omega_0t\sigma_z}=\sigma_x\cos\omega_0t-\sigma_y\sin\omega_0t .$$

Multiplication by $f_0\cos\omega_0t$ gives the Hamiltonian in this frame:

$$H_r=\frac{f_0}{2}\big[\sigma_x+\sigma_x\cos2\omega_0t-\sigma_y\sin2\omega_0t\big].$$

For $f_0\ll\Delta$ the terms at $2\omega_0$ reverse sign before they can act appreciably. The rotating-wave approximation drops them and leaves $H_r=\tfrac{f_0}{2}\sigma_x$. With $\vartheta=f_0t/\hbar$, the initial state $\tfrac12(1-P\sigma_z)$ evolves through

$$e^{-i\vartheta\sigma_x/2}\sigma_ze^{i\vartheta\sigma_x/2}=\sigma_ze^{i\vartheta\sigma_x}=\sigma_z\cos\vartheta-\sigma_y\sin\vartheta,$$

where $\sigma_z\sigma_x=i\sigma_y$ was used. So $\rho_r=\tfrac12(1-P\cos\vartheta\,\sigma_z+P\sin\vartheta\,\sigma_y)$. Its trace with $W^\dagger\sigma_xW$ receives a contribution from $\sigma_y$ alone:

$$\langle\sigma_x\rangle(t)=-P\sin\!\Big(\frac{f_0t}{\hbar}\Big)\sin\omega_0t .$$

For $f_0t/\hbar\ll1$ this returns the linear result, with a relative error of the latter near $\vartheta^2/6$. For larger angles the populations change substantially, whereas the Kubo formula keeps them at their initial values.

The next table uses $f_0=0.001$ eV at resonance, at times when $\sin\omega_0t=1$. The column "full" is again a numerical integration that keeps all terms.

| $t$ (fs) | $f_0t/\hbar$ | full | linear | rotating-wave |
|---|---|---|---|---|
| 93.05 | 0.141 | −0.105 | −0.106 | −0.105 |
| 672.05 | 1.021 | −0.637 | −0.763 | −0.637 |
| 1664.61 | 2.529 | −0.430 | −1.890 | −0.430 |

In the last row the linear value exceeds the full one by a factor of 4.4, and it lies outside the range from $-1$ to $1$ allowed for $\sigma_x$. The field is still only 1% of the level splitting. At resonance the Kubo formula requires a small product of field strength and duration, $f_0t/\hbar\ll1$, and a small ratio $f_0/\Delta$ does not ensure this.

Numbers in the example were calculated in double precision.
